# Why a weak periodic potential produces Weiss oscillations in a magnetic field: a numerical check

```python
"""Weiss oscillations of a 2D electron gas in V(x) = V0 cos(K x), K = 2 pi / a.

Result under test, to leading order in V0: guiding-centre drift and
Landau-band width at the Fermi energy are both proportional to J0(K Rc),
Rc = hbar kF / (e B), and
  delta rho_xx / rho_0 = (eta K mfp / 2)^2 J0^2 / (1 - J0^2)
for isotropic scattering and omega_c tau >> 1.  The zeros of J0 lie close to
2 Rc = (n - 1/4) a.
Symbols: eta = V0 / E_F, mfp = v_F tau, k_rc = K Rc, k_mfp = K mfp,
ell = sqrt(hbar / (e B)) magnetic length, x0 or X = guiding centre.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigvalsh, solve
from scipy.optimize import minimize_scalar
from scipy.special import eval_laguerre, j0, jn_zeros, roots_laguerre


def newton_drift(k_rc, eta):
    """Drift / v_F at K X = pi/2 from Newton's equations (Rc = omega_c = 1)."""
    centre = np.pi / (2 * k_rc)

    def rhs(t, s):
        x, y, vx, vy = s
        return [vx, vy, -vy + 0.5 * eta * k_rc * np.sin(k_rc * x), vx]

    run = solve_ivp(rhs, (0, 2 * np.pi), [centre + 1, 0, 0, 1],
                    method="DOP853", rtol=1e-12, atol=1e-13)
    x, y, vx, vy = run.y[:, -1]
    assert abs((x - vy) - centre) < 1e-9      # X is conserved
    return (y + vx) / (2 * np.pi)


def landau_levels(q, w, phase):
    """Levels / (hbar omega_c) on a sinc grid; q = K ell, w = V0/(hbar omega_c),
    phase = K x0; the coordinate is measured from x0 in units of ell."""
    step = 0.15
    idx = np.arange(-80, 81)
    xi = step * idx
    diff = idx[:, None] - idx[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    kin = np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2) / (2 * step**2)
    return eigvalsh(kin + np.diag(xi**2 / 2 + w * np.cos(q * xi + phase)))


def boltzmann_resistivity(k_rc, k_mfp, eta):
    """Resistivity tensor / rho_0 from the stationary Boltzmann equation with
    isotropic scattering, in Fourier modes of position and velocity angle.
    Units: 1/K for length, v_F for speed."""
    m_max, l_max = 2, 30
    x = 2 * np.pi * np.arange(64) / 64
    vq = np.fft.fft(np.sqrt(1 - eta * np.cos(x))) / 64
    m = np.arange(-m_max, m_max + 1)
    l = np.arange(-l_max, l_max + 1)
    dm = m[:, None] - m[None, :]
    speed = vq[dm]
    slope = 1j * dm * speed
    up = np.eye(l.size, k=-1)
    cosm, sinm = (up + up.T) / 2, (up - up.T) / 2j
    d_angle = np.diag(1j * l)
    one_m, one_l = np.eye(m.size), np.eye(l.size)
    flow = (np.kron(speed @ np.diag(1j * m), cosm)
            + np.kron(one_m, d_angle) / k_rc
            - np.kron(slope, sinm @ d_angle))
    isotropic = np.diag((l == 0).astype(float))
    op = -flow + np.kron(one_m, one_l - isotropic) / k_mfp
    c = m_max * l.size + l_max
    op[c, c] += 1.0                           # fixes the conserved constant mode
    vel = np.stack([np.kron(vq[m], cosm[:, l_max]),
                    np.kron(vq[m], sinm[:, l_max])], axis=1)
    diffusion = (vel.conj().T @ solve(op, vel)).real
    return np.linalg.inv(diffusion) * k_mfp / 2


zeros = jn_zeros(0, 3)        # drift vanishes to first order in V0
peaks = jn_zeros(1, 3)        # maxima of J0^2 between the zeros
n = np.arange(1, 4)
rule = n - 0.25

# --- position of the zeros: quarter-period rule and its next correction
assert np.all(np.abs(zeros / np.pi - rule) < 0.02)
assert np.all(np.abs(zeros / np.pi - rule - 1 / (8 * np.pi**2 * rule)) < 0.002)

# --- classical drift from trajectories against the Bessel formula
eta_small = 1e-6
for z in [2.0, zeros[0], peaks[0], zeros[1], peaks[1]]:
    scale = eta_small * z / 2
    assert abs(newton_drift(z, eta_small) - scale * j0(z)) < 2e-3 * scale

# --- quantum group velocity against the Newton drift
level, w_small, dphi = 20, 1e-3, 0.01
root = np.sqrt(2 * level + 1)
q = peaks[1] / root
e_plus = landau_levels(q, w_small, np.pi / 2 + dphi)[level]
e_minus = landau_levels(q, w_small, np.pi / 2 - dphi)[level]
group = -q * (e_plus - e_minus) / (2 * dphi) / root
group_per_eta = group / (w_small / (level + 0.5))
drift_per_eta = newton_drift(peaks[1], eta_small) / eta_small
assert abs(group_per_eta / drift_per_eta - 1) < 0.01

# --- flat bands: Laguerre zeros sit at the Bessel zeros for large N
lag = roots_laguerre(level)[0][:3]
flat = np.sqrt(2 * lag * (2 * level + 1)) / np.pi
assert np.all(np.abs(flat / (zeros / np.pi) - 1) < 0.005)

# --- worked example
mass = 0.07 * const.m_e
density, period, tau = 3e15, 300e-9, 40e-12
v0 = 0.2e-3 * const.e
K = 2 * np.pi / period
kf = np.sqrt(2 * np.pi * density)
ef = (const.hbar * kf)**2 / (2 * mass)
vf = const.hbar * kf / mass
mfp = vf * tau
eta = v0 / ef
prefactor = (eta * K * mfp / 2)**2


def field(k_rc):
    return const.hbar * kf * K / (const.e * k_rc)


def extra(k_rc):
    return boltzmann_resistivity(k_rc, K * mfp, eta)[0, 0] - 1


# --- resistivity: Boltzmann solution against the drift formula
plain = boltzmann_resistivity(4.0, K * mfp, 0.0)
assert abs(plain[0, 0] - 1) < 1e-8 and abs(plain[1, 1] - 1) < 1e-8
top_num = np.array([extra(z) for z in peaks])
dip_num = np.array([extra(z) for z in zeros])
top_single = prefactor * j0(peaks)**2
top_formula = top_single / (1 - j0(peaks)**2)
assert np.all(np.abs(top_num / top_formula - 1) < 0.04)
assert abs(top_num[0] / top_single[0] - 1) > 0.10   # memory factor is needed
assert np.all(np.abs(dip_num) < 0.03 * top_num)
yy_change = np.array([boltzmann_resistivity(z, K * mfp, eta)[1, 1] - 1
                      for z in peaks])
assert np.all(np.abs(yy_change) < 0.01)
minima = np.array([minimize_scalar(extra, bounds=(z - 0.5, z + 0.5),
                                   method="bounded",
                                   options={"xatol": 1e-4}).x for z in zeros])
assert np.all(np.abs(minima / zeros - 1) < 0.01)

# --- Landau-band widths at the second flat-band field
b2 = field(zeros[1])
hw = const.hbar * const.e * b2 / mass
ell = np.sqrt(const.hbar / (const.e * b2))
q2, w2 = K * ell, v0 / hw
u2 = q2**2 / 2
levels = np.array([8, 13, 17, 18, 23])


def signed_width(w):
    return (landau_levels(q2, w, 0.0) - landau_levels(q2, w, np.pi))[levels]


laguerre = 2 * np.exp(-u2 / 2) * eval_laguerre(levels, u2)
bessel = 2 * j0(q2 * np.sqrt(2 * levels + 1))
assert np.all(np.abs(signed_width(w2 / 20) / (w2 / 20) - laguerre) < 2e-4)
exact_width = signed_width(w2) / w2
assert np.all(np.abs(exact_width - laguerre) < 0.02)
assert np.all(np.abs(bessel - laguerre) < 0.02)

mev = 1e-3 * const.e
print(f"mass = {mass / const.m_e:.2f} m_e; density = {density:.1e} m^-2")
print(f"period a = {period * 1e9:.0f} nm; V0 = {v0 / mev:.2f} meV")
print(f"scattering time = {tau * 1e12:.0f} ps")
print(f"Fermi wave number = {kf:.4e} m^-1")
print(f"Fermi energy = {ef / mev:.3f} meV; eta = V0/E_F = {eta:.5f}")
print(f"Fermi velocity = {vf:.4e} m/s; mean free path = {mfp * 1e6:.3f} um")
print(f"K*mfp = {K * mfp:.2f}; prefactor (eta K mfp/2)^2 = {prefactor:.4f}")
print("Zeros of the first-order drift:")
for i in range(3):
    print(f" n={n[i]}: K Rc = {zeros[i]:.4f}; 2Rc/a = {zeros[i] / np.pi:.4f}"
          f"; rule n-1/4 = {rule[i]:.2f}")
    print(f"  B Bessel = {field(zeros[i]):.4f} T; B rule = "
          f"{field(np.pi * rule[i]):.4f} T; B Boltzmann minimum = "
          f"{field(minima[i]):.4f} T")
    print(f"  Rc = {zeros[i] / K * 1e9:.1f} nm; omega_c tau = "
          f"{K * mfp / zeros[i]:.1f}; Boltzmann d rho_xx/rho_0 = "
          f"{dip_num[i]:.5f}")
print("Maxima of J0^2:")
for i in range(3):
    z = peaks[i]
    rms = eta * z * abs(j0(z)) / (2 * np.sqrt(2)) * vf
    print(f" {i + 1}: K Rc = {z:.4f}; 2Rc/a = {z / np.pi:.4f}; "
          f"B = {field(z):.4f} T; J0 = {j0(z):.4f}")
    print(f"  rms drift = {rms:.1f} m/s; d rho_yy/rho_0 = {yy_change[i]:.6f}")
    print(f"  d rho_xx/rho_0: Boltzmann = {top_num[i]:.4f}; formula = "
          f"{top_formula[i]:.4f}; without memory = {top_single[i]:.4f}")
print(f"Landau bands at B = {b2:.4f} T: hbar omega_c = {hw / mev:.4f} meV")
print(f" magnetic length = {ell * 1e9:.2f} nm; u = {u2:.4f}; "
      f"E_F/(hbar omega_c) - 1/2 = {ef / hw - 0.5:.2f}")
print(" signed width E(x0=0) - E(x0=a/2) in meV:")
for i, N in enumerate(levels):
    print(f"  N={N}: diagonalized = {exact_width[i] * v0 / mev:.4f}; Laguerre = "
          f"{laguerre[i] * v0 / mev:.4f}; Bessel = {bessel[i] * v0 / mev:.4f}")
print(f"Flat bands of level N={level}, 2Rc/a = "
      + ", ".join(f"{f:.4f}" for f in flat))
print(f"Velocity/(eta v_F) at K Rc = {peaks[1]:.4f}, K X = pi/2: "
      f"band = {group_per_eta:.4f}; Newton = {drift_per_eta:.4f}")
print("all assertions hold")
```

Output:

```
mass = 0.07 m_e; density = 3.0e+15 m^-2
period a = 300 nm; V0 = 0.20 meV
scattering time = 40 ps
Fermi wave number = 1.3729e+08 m^-1
Fermi energy = 10.259 meV; eta = V0/E_F = 0.01949
Fermi velocity = 2.2706e+05 m/s; mean free path = 9.082 um
K*mfp = 190.22; prefactor (eta K mfp/2)^2 = 3.4377
Zeros of the first-order drift:
 n=1: K Rc = 2.4048; 2Rc/a = 0.7655; rule n-1/4 = 0.75
  B Bessel = 0.7870 T; B rule = 0.8033 T; B Boltzmann minimum = 0.7871 T
  Rc = 114.8 nm; omega_c tau = 79.1; Boltzmann d rho_xx/rho_0 = 0.00053
 n=2: K Rc = 5.5201; 2Rc/a = 1.7571; rule n-1/4 = 1.75
  B Bessel = 0.3429 T; B rule = 0.3443 T; B Boltzmann minimum = 0.3429 T
  Rc = 263.6 nm; omega_c tau = 34.5; Boltzmann d rho_xx/rho_0 = 0.00116
 n=3: K Rc = 8.6537; 2Rc/a = 2.7546; rule n-1/4 = 2.75
  B Bessel = 0.2187 T; B rule = 0.2191 T; B Boltzmann minimum = 0.2188 T
  Rc = 413.2 nm; omega_c tau = 22.0; Boltzmann d rho_xx/rho_0 = 0.00181
Maxima of J0^2:
 1: K Rc = 3.8317; 2Rc/a = 1.2197; B = 0.4939 T; J0 = -0.4028
  rms drift = 2415.1 m/s; d rho_yy/rho_0 = 0.000000
  d rho_xx/rho_0: Boltzmann = 0.6659; formula = 0.6656; without memory = 0.5576
 2: K Rc = 7.0156; 2Rc/a = 2.2331; B = 0.2698 T; J0 = 0.3001
  rms drift = 3295.0 m/s; d rho_yy/rho_0 = 0.000000
  d rho_xx/rho_0: Boltzmann = 0.3407; formula = 0.3403; without memory = 0.3096
 3: K Rc = 10.1735; 2Rc/a = 3.2383; B = 0.1860 T; J0 = -0.2497
  rms drift = 3975.5 m/s; d rho_yy/rho_0 = 0.000000
  d rho_xx/rho_0: Boltzmann = 0.2292; formula = 0.2286; without memory = 0.2143
Landau bands at B = 0.3429 T: hbar omega_c = 0.5670 meV
 magnetic length = 43.81 nm; u = 0.4210; E_F/(hbar omega_c) - 1/2 = 17.59
 signed width E(x0=0) - E(x0=a/2) in meV:
  N=8: diagonalized = -0.1611; Laguerre = -0.1612; Bessel = -0.1609
  N=13: diagonalized = -0.1007; Laguerre = -0.1007; Bessel = -0.0999
  N=17: diagonalized = -0.0132; Laguerre = -0.0132; Bessel = -0.0125
  N=18: diagonalized = 0.0077; Laguerre = 0.0077; Bessel = 0.0084
  N=23: diagonalized = 0.0884; Laguerre = 0.0885; Bessel = 0.0888
Flat bands of level N=20, 2Rc/a = 0.7656, 1.7583, 2.7596
Velocity/(eta v_F) at K Rc = 7.0156, K X = pi/2: band = 1.0540; Newton = 1.0527
all assertions hold
```
